# Why Hartree-Fock energy convergence does not guarantee a converged MP2 energy: test program

```python
"""
Result under test: for orbitals displaced from RHF convergence by a small
occupied-virtual rotation kappa, the RHF energy error is quadratic,
    dE_HF = 2 f.M^-1.f,
while the MP2 correlation energy error is generally linear,
    dE2 = L.kappa = z.f,   M z = L.
f: virtual-occupied Fock block of the trial density (energy gradient = 4 f)
M: orbital response matrix, f = M kappa;  L: derivative of E2 by kappa.
E2 uses orbitals that diagonalize the occupied and virtual Fock blocks.
System: H2O, 6-31G, all electrons correlated, hartree atomic units.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh, expm
from pyscf import gto, scf

bond, angle = 1.81, 104.5
half = np.radians(angle / 2)
mol = gto.M(atom=[["O", (0, 0, 0)],
                  ["H", (0, bond * np.sin(half), bond * np.cos(half))],
                  ["H", (0, -bond * np.sin(half), bond * np.cos(half))]],
            basis="6-31g", unit="Bohr", verbose=0)
S = mol.intor("int1e_ovlp")
hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri = mol.intor("int2e")
nbas = S.shape[0]
nocc = mol.nelectron // 2
nvir = nbas - nocc
o, v = slice(0, nocc), slice(nocc, nbas)


def es(expr, *arrays):
    return np.einsum(expr, *arrays, optimize=True)


def density(C):
    return 2 * C[:, o] @ C[:, o].T


def fock(D):
    return hcore + es("pqrs,rs->pq", eri, D) - 0.5 * es("prqs,rs->pq", eri, D)


def hf_energy(C):
    D = density(C)
    return 0.5 * np.sum(D * (hcore + fock(D))) + mol.energy_nuc()


def semicanonical(C):
    F = C.T @ fock(density(C)) @ C
    eo, Uo = np.linalg.eigh(F[o, o])
    ev, Uv = np.linalg.eigh(F[v, v])
    return np.hstack([C[:, o] @ Uo, C[:, v] @ Uv]), np.concatenate([eo, ev])


def denominators(e):
    gap = e[None, v] - e[o, None]
    return gap[:, :, None, None] + gap[None, None, :, :]


def mp2_sum(C, e):
    K = es("pqrs,pi,qa,rj,sb->iajb", eri, C[:, o], C[:, v], C[:, o], C[:, v])
    return -np.sum(K * (2 * K - K.transpose(0, 3, 2, 1)) / denominators(e))


def mp2_energy(C):
    return mp2_sum(*semicanonical(C))


def rotate(C, kappa):
    K = np.zeros((nbas, nbas))
    K[v, o] = kappa
    K[o, v] = -kappa.T
    return C @ expm(K)


def response(C, e):
    """Matrix M and slope L in the semicanonical orbitals C.

    L omits terms proportional to f, which vanish at RHF convergence.
    """
    g = es("pqrs,pi,qj,rk,sl->ijkl", eri, C, C, C, C)
    T = -g[o, v, o, v] / denominators(e)
    Tt = 2 * T - T.transpose(0, 3, 2, 1)
    P = np.zeros((nbas, nbas))
    P[v, v] = 2 * es("iajc,ibjc->ab", Tt, T)
    P[o, o] = -2 * es("iakb,jakb->ij", Tt, T)
    L = 4 * es("icjb,acjb->ai", Tt, g[v, v, o, v])
    L -= 4 * es("kajb,kijb->ai", Tt, g[o, o, o, v])
    L += 4 * es("pq,pqai->ai", P, g[:, :, v, o])
    L -= 2 * es("pq,paqi->ai", P, g[:, v, :, o])
    vovo = g[v, o, v, o]
    M = 4 * vovo - g[v, v, o, o].transpose(0, 2, 1, 3)
    M = M - vovo.transpose(0, 3, 2, 1)
    M = M.reshape(nvir * nocc, nvir * nocc)
    M = M + np.diag((e[v, None] - e[None, o]).ravel())
    return M, L


# Plain Roothaan iterations; every iterate is kept for later analysis.
F = fock(np.asarray(scf.hf.init_guess_by_minao(mol)))
iterates = []
for cycle in range(300):
    eps, C = eigh(F, S)
    F = fock(density(C))
    iterates.append((C, eps))
    if np.linalg.norm(C[:, v].T @ F @ C[:, o]) < 1e-11:
        break
final_f = np.linalg.norm(C[:, v].T @ F @ C[:, o])
assert final_f < 1e-11
Cref, eref = semicanonical(C)
EHF, E2 = hf_energy(Cref), mp2_energy(Cref)
M, L = response(Cref, eref)
lowest = np.linalg.eigvalsh(M)[0]
assert lowest > 0
z = np.linalg.solve(M, L.ravel())
Lz = L.ravel() @ z

# E2 from an explicit antisymmetrized spin-orbital sum.
spin_o, spin_v = np.arange(2 * nocc) % 2, np.arange(2 * nvir) % 2
io, iv = np.arange(2 * nocc) // 2, np.arange(2 * nvir) // 2
ovov = es("pqrs,pi,qa,rj,sb->iajb", eri, Cref[:, o], Cref[:, v],
          Cref[:, o], Cref[:, v])
same = (spin_o[:, None] == spin_v[None, :]).astype(float)
direct = ovov[np.ix_(io, iv, io, iv)] * es("ia,jb->iajb", same, same)
anti = direct - direct.transpose(0, 3, 2, 1)
spin_e = np.concatenate([eref[o][io], eref[v][iv]])
so_gap = spin_e[None, 2 * nocc:] - spin_e[:2 * nocc, None]
E2_spin = -0.25 * np.sum(anti**2 / (so_gap[:, :, None, None] + so_gap))
assert abs(E2_spin - E2) < 1e-10

# The slope L by central differences of the MP2 energy itself.
step = 5e-4
L_fd = np.zeros_like(L)
for a in range(nvir):
    for i in range(nocc):
        k = np.zeros_like(L)
        k[a, i] = step
        L_fd[a, i] = (mp2_energy(rotate(Cref, k))
                      - mp2_energy(rotate(Cref, -k))) / (2 * step)
L_dev = np.max(np.abs(L_fd - L))
assert L_dev < 5e-6

# The matrix M from the Fock block and energy after a generic rotation.
k = np.random.default_rng(3).normal(size=L.shape)
k *= 1e-4 / np.linalg.norm(k)
Cp, Cm = rotate(Cref, k), rotate(Cref, -k)
fp = Cp[:, v].T @ fock(density(Cp)) @ Cp[:, o]
fm = Cm[:, v].T @ fock(density(Cm)) @ Cm[:, o]
f_lin = (M @ k.ravel()).reshape(L.shape)
assert np.linalg.norm((fp - fm) / 2 - f_lin) < 1e-4 * np.linalg.norm(f_lin)
quad = 2 * np.sum(k * f_lin)
assert abs((hf_energy(Cp) + hf_energy(Cm)) / 2 - EHF - quad) < 1e-3 * quad

print("H2O, RHF and MP2 in 6-31G, all electrons correlated")
print(f"O-H distance {bond:.2f} bohr, angle {angle:.1f} degrees")
print(f"basis functions {nbas}, occupied {nocc}, virtual {nvir}")
print(f"converged RHF energy        {EHF:.8f} hartree")
print(f"converged MP2 correlation   {E2:.8f} hartree")
print(f"SCF cycles to |f| < 1e-11   {len(iterates)}")
print(f"largest |L_ai|              {np.max(np.abs(L)):.6f} hartree")
print(f"largest L deviation from finite difference {L_dev:.1e} hartree")
print(f"norm of L                   {np.linalg.norm(L):.6f} hartree")
print(f"norm of z                   {np.linalg.norm(z):.6f} (no unit)")
print(f"lowest eigenvalue of M      {lowest:.6f} hartree")
print(f"L.z                         {Lz:.6f} hartree")


def analyse(n):
    """Errors of iterate n (counted from 1) and predictions made from it."""
    Craw, stored = iterates[n - 1]
    Cn, en = semicanonical(Craw)
    f = Cn[:, v].T @ fock(density(Cn)) @ Cn[:, o]
    Mn, Ln = response(Cn, en)
    x = np.linalg.solve(Mn, f.ravel())
    change = np.nan
    if n > 1:
        change = hf_energy(Craw) - hf_energy(iterates[n - 2][0])
    return dict(n=n, change=change, f=np.linalg.norm(f),
                hf=hf_energy(Cn) - EHF, mp2=mp2_sum(Cn, en) - E2,
                hf_pred=2 * f.ravel() @ x, mp2_pred=Ln.ravel() @ x,
                singles=-2 * np.sum(f**2 / (en[v, None] - en[None, o])),
                stored=mp2_sum(Craw, stored) - E2)


rows = [analyse(n) for n in range(1, len(iterates) + 1)]
print("SCF iterates, all in hartree (g = 4f; M, L, z of each iterate):")
print(" n  HF change   |g|       HF error   E2 error   z.f")
for r in rows[:12]:
    print(f"{r['n']:2d} {r['change']:10.2e} {4 * r['f']:9.2e} "
          f"{r['hf']:10.2e} {r['mp2']:10.2e} {r['mp2_pred']:10.2e}")

to_J = constants.physical_constants["Hartree energy"][0] * constants.N_A
for threshold, tol in ((1e-6, 0.1), (1e-8, 0.02)):
    r = next(q for q in rows[1:] if abs(q["change"]) < threshold)
    assert abs(r["mp2"]) > r["hf"] > 0
    assert abs(r["mp2_pred"] - r["mp2"]) < tol * abs(r["mp2"])
    assert abs(r["hf_pred"] - r["hf"]) < 0.05 * r["hf"] + 1e-12
    assert abs(r["mp2"] + r["singles"]) > 0.5 * abs(r["mp2"])
    print(f"Stop at HF change below {threshold:.0e} hartree: n = {r['n']}")
    print(f"  HF error {r['hf']:.3e}, 2f.M^-1.f {r['hf_pred']:.3e} hartree")
    print(f"  E2 error {r['mp2']:.3e}, z.f {r['mp2_pred']:.3e} hartree")
    print(f"  E2 error {r['mp2'] * to_J:.4f} J/mol")
    print(f"  |E2 error| / HF error {abs(r['mp2']) / r['hf']:.1f}")
    print(f"  E2 error left after subtracting z.f "
          f"{r['mp2'] - r['mp2_pred']:.2e} hartree")
    print(f"  singles energy {r['singles']:.3e} hartree")
    print(f"  E2 error with stored eigenvalues {r['stored']:.3e} hartree")

# Scan of rotation size along the displacement of the first SCF iterate.
# The "old eigval." values combine the orbitals from one more diagonalization
# with eigenvalues of the Fock matrix that was diagonalized. The Fock matrix is
# not rebuilt from the new density, so they are not E2 as defined at the top.
X = Cref.T @ S @ iterates[0][0][:, o]
direction = X[v] @ np.linalg.inv(X[o])
direction /= np.linalg.norm(direction)
# Out-of-plane lone pair into the lowest virtual: different symmetry species.
forbidden = np.zeros_like(L)
forbidden[0, nocc - 1] = 1.0
assert abs(L[0, nocc - 1]) < 1e-8
sizes = np.array([1e-1, 1e-2, 1e-3, 1e-4])
scan = []
for s in sizes:
    Cs = rotate(Cref, s * direction)
    e_new, C_new = eigh(fock(density(Cs)), S)
    scan.append([hf_energy(Cs) - EHF, mp2_energy(Cs) - E2,
                 mp2_sum(C_new, e_new) - E2,
                 mp2_energy(rotate(Cref, s * forbidden)) - E2])
scan = np.array(scan)
powers = np.log10(np.abs(scan[:-1] / scan[1:]))
assert abs(powers[2, 0] - 2) < 0.05
assert abs(powers[2, 1] - 1) < 0.05
assert abs(powers[2, 2] - 1) < 0.05
assert abs(powers[1, 3] - 2) < 0.05
print("Scan of rotation size s (radian), errors in hartree:")
print(" s      HF         E2         E2 old eigval.  E2 forbidden")
for s, q in zip(sizes, scan):
    print(f"{s:.0e} {q[0]:10.3e} {q[1]:10.3e} {q[2]:10.3e} {q[3]:14.3e}")
print(f"powers, s 1e-3 to 1e-4: HF {powers[2, 0]:.3f}, "
      f"E2 {powers[2, 1]:.3f}, old eigval. {powers[2, 2]:.3f}")
print(f"power, s 1e-2 to 1e-3: E2 forbidden {powers[1, 3]:.3f}")

# The worst direction must saturate the bound linking the two errors.
worst = rotate(Cref, 1e-4 * z.reshape(L.shape) / np.linalg.norm(z))
ratio = (mp2_energy(worst) - E2)**2 / (hf_energy(worst) - EHF)
assert abs(ratio - Lz / 2) < 0.02 * Lz / 2
print(f"worst direction: E2 error^2 / HF error {ratio:.6f}, "
      f"L.z/2 {Lz / 2:.6f} hartree")
for d in (1e-6, 1e-8, 1e-10):
    print(f"HF error {d:.0e}: largest E2 error "
          f"{np.sqrt(d * Lz / 2):.2e} hartree")
print(f"|g| that guarantees E2 to 1e-6 hartree: "
      f"{4e-6 / np.linalg.norm(z):.2e} hartree")
print("every check passed")
```

Output:

```
H2O, RHF and MP2 in 6-31G, all electrons correlated
O-H distance 1.81 bohr, angle 104.5 degrees
basis functions 13, occupied 5, virtual 8
converged RHF energy        -75.98398167 hartree
converged MP2 correlation   -0.12885281 hartree
SCF cycles to |f| < 1e-11   46
largest |L_ai|              0.056349 hartree
largest L deviation from finite difference 3.6e-08 hartree
norm of L                   0.096248 hartree
norm of z                   0.070695 (no unit)
lowest eigenvalue of M      0.359911 hartree
L.z                         0.006100 hartree
SCF iterates, all in hartree (g = 4f; M, L, z of each iterate):
 n  HF change   |g|       HF error   E2 error   z.f
 1        nan  8.38e-01   3.81e-02   1.69e-03   3.92e-03
 2  -2.89e-02  4.53e-01   9.22e-03  -1.05e-03  -5.57e-04
 3  -6.14e-03  2.62e-01   3.08e-03   4.63e-04   6.57e-04
 4  -2.01e-03  1.56e-01   1.07e-03  -3.56e-04  -2.95e-04
 5  -6.96e-04  9.16e-02   3.71e-04   1.73e-04   1.95e-04
 6  -2.42e-04  5.42e-02   1.30e-04  -1.18e-04  -1.10e-04
 7  -8.44e-05  3.20e-02   4.52e-05   6.31e-05   6.58e-05
 8  -2.94e-05  1.89e-02   1.58e-05  -4.00e-05  -3.91e-05
 9  -1.03e-05  1.12e-02   5.50e-06   2.25e-05   2.28e-05
10  -3.58e-06  6.60e-03   1.92e-06  -1.38e-05  -1.36e-05
11  -1.25e-06  3.90e-03   6.71e-07   7.94e-06   7.98e-06
12  -4.36e-07  2.30e-03   2.34e-07  -4.77e-06  -4.76e-06
Stop at HF change below 1e-06 hartree: n = 12
  HF error 2.341e-07, 2f.M^-1.f 2.341e-07 hartree
  E2 error -4.770e-06, z.f -4.757e-06 hartree
  E2 error -12.5244 J/mol
  |E2 error| / HF error 20.4
  E2 error left after subtracting z.f -1.38e-08 hartree
  singles energy -3.723e-07 hartree
  E2 error with stored eigenvalues -7.502e-06 hartree
Stop at HF change below 1e-08 hartree: n = 16
  HF error 3.475e-09, 2f.M^-1.f 3.475e-09 hartree
  E2 error -5.783e-07, z.f -5.781e-07 hartree
  E2 error -1.5183 J/mol
  |E2 error| / HF error 166.4
  E2 error left after subtracting z.f -2.05e-10 hartree
  singles energy -5.528e-09 hartree
  E2 error with stored eigenvalues -9.113e-07 hartree
Scan of rotation size s (radian), errors in hartree:
 s      HF         E2         E2 old eigval.  E2 forbidden
1e-01  3.632e-02  1.633e-03 -1.592e-03     -9.144e-04
1e-02  3.676e-04  1.199e-04 -1.715e-04     -9.204e-06
1e-03  3.679e-06  1.153e-05 -1.728e-05     -9.205e-08
1e-04  3.679e-08  1.148e-06 -1.729e-06     -9.205e-10
powers, s 1e-3 to 1e-4: HF 2.000, E2 1.002, old eigval. 1.000
power, s 1e-2 to 1e-3: E2 forbidden 2.000
worst direction: E2 error^2 / HF error 0.003050, L.z/2 0.003050 hartree
HF error 1e-06: largest E2 error 5.52e-05 hartree
HF error 1e-08: largest E2 error 5.52e-06 hartree
HF error 1e-10: largest E2 error 5.52e-07 hartree
|g| that guarantees E2 to 1e-6 hartree: 5.66e-05 hartree
every check passed
```
